# Thomas-Fermi screening near the nucleus: the x^(3/2) term and diverging curvature: verification in Python

```python
"""Near-nucleus expansion of the neutral Thomas-Fermi screening function.

Result under test: phi'' = phi^(3/2)/sqrt(x), phi(0)=1, phi(infinity)=0 gives
    phi = 1 + B x + (4/3) x^(3/2) + O(x^(5/2)),   phi'' ~ 1/sqrt(x).
x = r/b is the scaled radius, b the Thomas-Fermi length, B = phi'(0), and
Z the nuclear charge. Internally lengths are in bohr and energies in hartree.
The example is a head-on collision of a proton with a free silicon atom.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from pyscf import gto, scf

HARTREE_EV = sc.value("Hartree energy in eV")
BOHR_PM = sc.value("Bohr radius") * 1e12


# Shooting in t = sqrt(x), where the equation is regular at the origin.
def rhs(t, y):
    return [2 * t * y[1], 2 * max(y[0], 0.0) ** 1.5]


def phi_hits_zero(t, y):
    return y[0]


def slope_hits_zero(t, y):
    return y[1]


phi_hits_zero.terminal = True
slope_hits_zero.terminal = True


def integrate(initial_slope, t_end, dense=False):
    return solve_ivp(rhs, (0.0, t_end), [1.0, initial_slope],
                     method="DOP853", rtol=1e-12, atol=1e-14, max_step=0.1,
                     events=[phi_hits_zero, slope_hits_zero],
                     dense_output=dense)


steep, shallow = -2.0, -1.0
for _ in range(60):
    B = 0.5 * (steep + shallow)
    trial = integrate(B, 12.0)
    if trial.t_events[0].size:
        steep = B
    elif trial.t_events[1].size:
        shallow = B
    else:
        break
neutral = integrate(B, np.sqrt(30.0), dense=True)
assert neutral.status == 0


def phi(x):
    return neutral.sol(np.sqrt(x))[0]


def dphi(x):
    return neutral.sol(np.sqrt(x))[1]


# The scaled remainder must approach 4/3, also for a non-neutral slope.
def scaled_remainder(x):
    return (phi(x) - 1 - B * x) / x**1.5


assert abs(scaled_remainder(1e-4) - 4 / 3) < 1e-4
ion_slope = -1.8
ion = integrate(ion_slope, 0.5, dense=True)
ion_coefficient = (ion.sol(0.01)[0] - 1 - ion_slope * 1e-4) / 1e-6
assert abs(ion_coefficient - 4 / 3) < 1e-4

# Two-sided bound on the remainder over the whole computed range.
xs = np.geomspace(1e-4, 29.0, 300)
remainder = phi(xs) - 1 - B * xs
assert np.all(remainder <= 4 / 3 * xs**1.5 + 1e-10)
assert np.all(remainder >= 4 / 3 * xs**1.5 + 0.4 * B * xs**2.5 - 1e-10)


# Curvature from second differences of the numerical solution.
def curvature(x):
    h = 0.02 * x
    return (phi(x + h) - 2 * phi(x) + phi(x - h)) / h**2


assert abs(np.sqrt(1e-3) * curvature(1e-3) - 1) < 3e-3

# Symbolic check of the higher terms in the squared differential equation.
t, s = sp.symbols("t B")
R = sp.Rational
coefs = {0: R(1), 2: s, 3: R(4, 3), 5: R(2, 5) * s, 6: R(1, 3),
         7: R(3, 70) * s**2, 8: R(2, 15) * s}
series = sum(c * t**k for k, c in coefs.items())
second = sum(c * R(k, 2) * (R(k, 2) - 1) * t**(k - 4)
             for k, c in coefs.items())
residual = sp.expand(t**2 * second**2 - series**3)
assert all(sp.simplify(residual.coeff(t, k)) == 0 for k in range(6))


def long_series(x):
    return sum(float(c.subs(s, B)) * x**(k / 2) for k, c in coefs.items())


assert abs(long_series(0.05) - phi(0.05)) < 1e-5

# Physical scaling: the charge from the local density must obey Gauss's law.
Z = 14
b = 0.5 * (3 * np.pi / 4)**(2 / 3) / Z**(1 / 3)


def density_tf(r):
    return (2 * Z * phi(r / b) / r)**1.5 / (3 * np.pi**2)


def enclosed_charge(r):
    return quad(lambda q: 8 * np.pi * q**5 * density_tf(q * q),
                0, np.sqrt(r), epsabs=1e-10, epsrel=1e-10, limit=200)[0]


for radius in (0.05, 0.5, 2.0):
    x = radius / b
    assert abs(enclosed_charge(radius) - Z * (1 - phi(x) + x * dphi(x))) < 1e-6

# Electronic potential at the nucleus; the omitted tail has a known bound.
V0_tf = -Z * B / b
V0_inside = quad(lambda q: 8 * np.pi * q**3 * density_tf(q * q),
                 0, np.sqrt(20 * b), epsabs=1e-9, limit=200)[0]
assert 0 < V0_tf - V0_inside < Z / b * 432 / 20**4


# Hartree-Fock silicon atom: an electron density finite at the nucleus.
def run_atom(symbol, charge):
    mol = gto.M(atom=symbol + " 0 0 0", basis="cc-pvtz", charge=charge,
                spin=2, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    return mol, mf.e_tot, dm[0] + dm[1]


si_mol, si_energy, si_dm = run_atom("Si", 0)
_, pplus_energy, _ = run_atom("P", 1)


def potential_hf(r):
    """Electronic potential averaged over three perpendicular axes."""
    values = []
    for axis in np.eye(3):
        with si_mol.with_rinv_origin(r * axis):
            values.append(np.einsum("ij,ji", si_mol.intor("int1e_rinv"),
                                    si_dm))
    return float(np.mean(values))


V0_hf = potential_hf(0.0)
ao = si_mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
n0_hf = float(ao @ si_dm @ ao)
r_small = 5e-4
drop = V0_hf - potential_hf(r_small)
cubic_ratio = drop / (2 * np.pi / 3 * n0_hf * r_small**2)
assert abs(cubic_ratio - 1) < 0.03
r1, r2 = 0.003, 0.006
hf_power = 1 + np.log2((V0_hf - potential_hf(r2))
                      / (V0_hf - potential_hf(r1)))
assert abs(hf_power - 3) < 0.15

# Head-on collision; the silicon atom is initially at rest.
energy_lab_keV = 10.0
mass_si = 28.0 * sc.atomic_mass
mass_fraction = mass_si / (mass_si + sc.m_p)
energy_cm_eV = 1e3 * energy_lab_keV * mass_fraction
E = energy_cm_eV / HARTREE_EV
potentials = {
    "bare Coulomb": lambda r: Z / r,
    "through linear term": lambda r: Z / r * (1 + B * r / b),
    "through 3/2-power term":
        lambda r: Z / r * (1 + B * r / b + 4 / 3 * (r / b)**1.5),
    "full Thomas-Fermi": lambda r: Z / r * phi(r / b),
    "Hartree-Fock density": lambda r: Z / r - potential_hf(r)}
turning = {name: brentq(lambda r: V(r) - E, 1e-3, 0.2, xtol=1e-12)
           for name, V in potentials.items()}
r_t = turning["full Thomas-Fermi"]
x_t = r_t / b
bare = Z / r_t * HARTREE_EV
linear = Z * B / b * HARTREE_EV
root_term = bare * 4 / 3 * x_t**1.5
rest = Z * phi(x_t) / r_t * HARTREE_EV - bare - linear - root_term
assert abs(rest) <= bare * 0.4 * abs(B) * x_t**2.5
error_without = abs(turning["through linear term"] - r_t)
error_with = abs(turning["through 3/2-power term"] - r_t)
assert error_with < error_without

# Estimates for neglected effects, in eV unless stated otherwise.
# The carried-electron value is only the electrostatic energy of a frozen
# cloud. It omits exclusion and kinetic energy, so it is not the size of the
# full effect.
hf_shift = (potentials["Hartree-Fock density"](r_t) - E) * HARTREE_EV
relaxation = (pplus_energy - si_energy + V0_hf) * HARTREE_EV
assert relaxation < 0
carried = -Z * quad(lambda r: 4 * r * np.exp(-2 * r) * phi(r / b),
                    0, 10, limit=200)[0] * HARTREE_EV
gamma = np.sqrt(1 - (Z * sc.fine_structure)**2)
relativity = -2 * Z * (1 / gamma - 1) * HARTREE_EV
neighbour_pm = 235.0
r_n = neighbour_pm / BOHR_PM
neighbour = Z * phi(r_n / b) / r_n * HARTREE_EV
reduced_mass = sc.m_p * mass_fraction
wave_pm = 1e12 * sc.hbar / np.sqrt(2 * reduced_mass * energy_cm_eV * sc.e)

print(f"Initial slope B (dimensionless): {B:.8f}")
for x in (1e-2, 1e-3, 1e-4):
    print(f"(phi-1-Bx)/x^(3/2) at x={x:g}: {scaled_remainder(x):.6f}")
print(f"Same ratio, slope {ion_slope}, x=0.0001: {ion_coefficient:.6f}")
for x in (1e-1, 1e-2, 1e-3):
    c = curvature(x)
    print(f"x={x:g}: phi''={c:.4f}, sqrt(x)*phi''={np.sqrt(x)*c:.5f}")
for x in (0.01, 0.1, 0.5):
    lin = 1 + B * x
    print(f"x={x:g}: phi={phi(x):.6f}, linear={lin:.6f}, "
          f"with 3/2 term={lin + 4 / 3 * x**1.5:.6f}")
print(f"Series through x^4 at x=0.1: {long_series(0.1):.6f}")
print(f"Nuclear charge Z of silicon: {Z}")
print(f"Thomas-Fermi length b: {b * BOHR_PM:.3f} pm")
print(f"Proton energy, laboratory: {energy_lab_keV:.1f} keV")
print(f"Silicon mass used: {mass_si / sc.atomic_mass:.1f} u")
print(f"Energy of relative motion: {energy_cm_eV:.1f} eV")
for name, radius in turning.items():
    print(f"Closest approach, {name}: {radius * BOHR_PM:.4f} pm")
print(f"Full Thomas-Fermi closest approach: {r_t * BOHR_PM / 1e3:.6f} nm")
print(f"Scaled closest approach x: {x_t:.5f}")
print(f"phi there, Thomas-Fermi: {phi(x_t):.5f}")
print(f"phi there, Hartree-Fock: {1 - r_t * potential_hf(r_t) / Z:.5f}")
print(f"Bare Coulomb energy there: {bare:.1f} eV")
print(f"Constant from linear term: {linear:.1f} eV")
print(f"Square-root energy term there: {root_term:.1f} eV")
print(f"All higher energy terms there: {rest:.1f} eV")
print(f"Inner limit a0/Z: {BOHR_PM / Z:.3f} pm, x={1 / (Z * b):.4f}")
print(f"Electron potential energy scale at nucleus, TF: "
      f"{V0_tf * HARTREE_EV:.1f} eV")
print(f"Same scale, Hartree-Fock: {V0_hf * HARTREE_EV:.1f} eV")
print(f"Hartree-Fock density at nucleus, cc-pVTZ basis: {n0_hf:.1f} per bohr^3")
print(f"Local power of all terms beyond linear, Hartree-Fock: {hf_power:.3f}")
print(f"Cubic coefficient / finite-density formula: {cubic_ratio:.4f}")
print(f"Hartree-Fock minus TF energy at closest approach: {hf_shift:.1f} eV")
print(f"Electron relaxation, united-atom limit: {relaxation:.1f} eV")
print(f"Carried H 1s electron, frozen electrostatic part at r=0: {carried:.1f} eV")
print(f"Relativistic 1s shift, hydrogenic estimate: {relativity:.2f} eV")
print(f"Neighbour distance, rough typical value: {neighbour_pm:.0f} pm")
print(f"Potential energy from one neighbour, TF (overestimate): {neighbour:.2f} eV")
print(f"Reduced de Broglie wavelength: {wave_pm:.4f} pm")
print("finished without a failed check")
```

Printed output:

```
Initial slope B (dimensionless): -1.58807102
(phi-1-Bx)/x^(3/2) at x=0.01: 1.327323
(phi-1-Bx)/x^(3/2) at x=0.001: 1.332709
(phi-1-Bx)/x^(3/2) at x=0.0001: 1.333270
Same ratio, slope -1.8, x=0.0001: 1.333262
x=0.1: phi''=2.6181, sqrt(x)*phi''=0.82793
x=0.01: phi''=9.7827, sqrt(x)*phi''=0.97827
x=0.001: phi''=31.5503, sqrt(x)*phi''=0.99771
x=0.01: phi=0.985447, linear=0.984119, with 3/2 term=0.985453
x=0.1: phi=0.881697, linear=0.841193, with 3/2 term=0.883357
x=0.5: phi=0.606986, linear=0.205964, with 3/2 term=0.677369
Series through x^4 at x=0.1: 0.881694
Nuclear charge Z of silicon: 14
Thomas-Fermi length b: 19.439 pm
Proton energy, laboratory: 10.0 keV
Silicon mass used: 28.0 u
Energy of relative motion: 9652.8 eV
Closest approach, bare Coulomb: 2.0885 pm
Closest approach, through linear term: 1.7841 pm
Closest approach, through 3/2-power term: 1.8541 pm
Closest approach, full Thomas-Fermi: 1.8514 pm
Closest approach, Hartree-Fock density: 1.8468 pm
Full Thomas-Fermi closest approach: 0.001851 nm
Scaled closest approach x: 0.09524
phi there, Thomas-Fermi: 0.88646
phi there, Hartree-Fock: 0.88404
Bare Coulomb energy there: 10889.0 eV
Constant from linear term: -1647.0 eV
Square-root energy term there: 426.7 eV
All higher energy terms there: -16.1 eV
Inner limit a0/Z: 3.780 pm, x=0.1944
Electron potential energy scale at nucleus, TF: 1647.0 eV
Same scale, Hartree-Fock: 1340.0 eV
Hartree-Fock density at nucleus, cc-pVTZ basis: 1737.9 per bohr^3
Local power of all terms beyond linear, Hartree-Fock: 2.941
Cubic coefficient / finite-density formula: 0.9990
Hartree-Fock minus TF energy at closest approach: -26.4 eV
Electron relaxation, united-atom limit: -61.2 eV
Carried H 1s electron, frozen electrostatic part at r=0: -97.9 eV
Relativistic 1s shift, hydrogenic estimate: -4.01 eV
Neighbour distance, rough typical value: 235 pm
Potential energy from one neighbour, TF (overestimate): 1.44 eV
Reduced de Broglie wavelength: 0.0472 pm
finished without a failed check
```
